# Comment on reading alloy composition from a symmetric diffraction peak: verification in Python

```python
"""Symmetric diffraction from a (001) film of a cubic alloy A(1-x)B(x).

Result under test: symmetric 00l peaks fix only the perpendicular parameter
    a_perp = a_s + (a - a_s) * (1 + D * (1 - R)),   D = 2 C12 / C11,
so different pairs (composition x, relaxation R) share all 00l positions.
An asymmetric 224 peak also gives a_par and removes the ambiguity.
Symbols: a_s substrate parameter, a free alloy parameter, a_par in-plane film
parameter, R = (a_par - a_s)/(a - a_s), theta Bragg angle, Q = 4 pi sin(theta)/
wavelength. Lengths in nm, elastic constants in GPa. Model parameters are round.
"""
import numpy as np
from scipy.optimize import brentq, minimize, minimize_scalar

A_SUB, A_END = 0.550, 0.570
C11, C12, C44 = 120.0, 48.0, 60.0
WAVELENGTH = 0.154
DELTA = A_END - A_SUB
D = 2 * C12 / C11


def free_parameter(x):
    return A_SUB + DELTA * x


def in_plane_parameter(a, relaxation):
    return A_SUB + relaxation * (a - A_SUB)


def perp_from_energy(a, a_par, c11=C11, c12=C12, c44=C44):
    """Minimize the cubic elastic energy over the three free strains."""
    strain = (a_par - a) / a
    if abs(strain) < 1e-13:
        return a
    stiffness = np.diag([c11] * 3 + [c44] * 3)
    for i in range(3):
        for j in range(3):
            if i != j:
                stiffness[i, j] = c12

    def energy(free):
        # All strains are measured in units of the in-plane strain.
        e = np.array([1.0, 1.0, free[0], free[1], free[2], 0.0])
        return 0.5 * e @ stiffness @ e / c11

    best = minimize(energy, [0.0, 0.3, -0.2], method="BFGS",
                    options={"gtol": 1e-7})
    return a * (1 + strain * best.x[0])


def perp_from_formula(x, relaxation):
    return A_SUB + DELTA * x * (1 + D * (1 - relaxation))


def atom_block(a_par, a_perp, n_side=6, n_height=8):
    """Atoms of a face-centred block with a tetragonal cell."""
    basis = np.array([[0, 0, 0], [0.5, 0.5, 0], [0.5, 0, 0.5], [0, 0.5, 0.5]])
    cells = np.array([[i, j, k] for i in range(n_side)
                      for j in range(n_side) for k in range(n_height)])
    sites = (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)
    return sites * np.array([a_par, a_par, a_perp])


def intensity(atoms, q):
    return abs(np.mean(np.exp(1j * (atoms @ q)))) ** 2


def symmetric_peak(atoms, order):
    """Bragg angle in radians at the maximum of a symmetric scan."""
    def negative(theta):
        qz = 4 * np.pi * np.sin(theta) / WAVELENGTH
        return -intensity(atoms, np.array([0.0, 0.0, qz]))

    low, high = [np.arcsin((order + s) * WAVELENGTH / (2 * A_SUB))
                 for s in (-0.12, 0.02)]
    return minimize_scalar(negative, bounds=(low, high), method="bounded",
                           options={"xatol": 1e-10}).x


def asymmetric_peak(atoms):
    """Wavevector at the 224 maximum, searched in three dimensions."""
    unit = 2 * np.pi / A_SUB
    start = np.array([2.0, 2.0, 4.0])
    simplex = np.vstack([start, start + 0.02 * np.eye(3)])
    found = minimize(lambda h: -intensity(atoms, unit * h), start,
                     method="Nelder-Mead",
                     options={"initial_simplex": simplex, "xatol": 1e-8,
                              "fatol": 1e-14, "maxiter": 2000})
    return unit * found.x


# Films built to share one perpendicular parameter.
x_a = 0.20
target = perp_from_formula(x_a, 0.0)
x_b = (1 + D) * x_a
x_c = 0.25
a_c = free_parameter(x_c)
r_c = 1 - (target - a_c) / (D * (a_c - A_SUB))
films = {"A": (x_a, 0.0), "B": (x_b, 1.0), "C": (x_c, r_c)}
assert 0 < r_c < 1 and x_b < 1

print(f"substrate parameter a_s = {A_SUB:.4f} nm")
print(f"pure B parameter = {A_END:.4f} nm, Delta = {DELTA:.4f} nm")
print(f"C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"elastic ratio D = {D:.4f} (no unit)")
print(f"wavelength = {WAVELENGTH:.4f} nm")
theta_sub = np.arcsin(4 * WAVELENGTH / (2 * A_SUB))
print(f"substrate 004 Bragg angle = {np.degrees(theta_sub):.4f} deg")

angles_224 = {}
for name, (x, relaxation) in films.items():
    a = free_parameter(x)
    a_par = in_plane_parameter(a, relaxation)
    a_perp = perp_from_energy(a, a_par)
    assert abs(a_perp - perp_from_formula(x, relaxation)) < 1e-8
    assert abs(a_perp - target) < 1e-8
    atoms = atom_block(a_par, a_perp)

    thetas = []
    for order in (2, 4, 6):
        theta = symmetric_peak(atoms, order)
        bragg = np.arcsin(order * WAVELENGTH / (2 * target))
        assert abs(theta - bragg) < 1e-6
        thetas.append(np.degrees(theta))

    q = asymmetric_peak(atoms)
    q_par, q_perp = np.hypot(q[0], q[1]), q[2]
    assert abs(q_par - 2 * np.pi * np.sqrt(8) / a_par) < 1e-4
    assert abs(q_perp - 8 * np.pi / target) < 1e-4
    theta_224 = np.degrees(np.arcsin(WAVELENGTH * np.linalg.norm(q)
                                     / (4 * np.pi)))
    tilt_224 = np.degrees(np.arctan2(q_par, q_perp))
    angles_224[name] = theta_224

    # Inversion uses only the peak found in the atomic sum.
    par_found = 2 * np.pi * np.sqrt(8) / q_par
    perp_found = 8 * np.pi / q_perp
    a_found = (perp_found + D * par_found) / (1 + D)
    x_found = (a_found - A_SUB) / DELTA
    r_found = (par_found - A_SUB) / (a_found - A_SUB)
    assert abs(x_found - x) < 1e-4 and abs(r_found - relaxation) < 1e-3

    print(f"film {name}: x = {x:.4f}, R = {relaxation:.4f} (no unit)")
    print(f"  free parameter a = {a:.5f} nm")
    print(f"  in-plane a_par = {a_par:.5f} nm")
    print(f"  perpendicular a_perp = {a_perp:.5f} nm")
    print(f"  in-plane strain = {(a_par - a) / a + 0.0:.6f} (no unit)")
    print(f"  perpendicular strain = {(a_perp - a) / a:.6f} (no unit)")
    print("  002, 004, 006 angles = "
          + ", ".join(f"{t:.4f}" for t in thetas) + " deg")
    print(f"  224 Q_par = {q_par:.4f} 1/nm, Q_perp = {q_perp:.4f} 1/nm")
    print(f"  224 Bragg angle = {theta_224:.4f} deg")
    print(f"  224 plane inclination = {tilt_224:.4f} deg")
    print(f"  recovered x = {abs(x_found):.4f}, "
          f"R = {abs(r_found):.3f} (no unit)")

separation = angles_224["A"] - angles_224["B"]
assert abs(separation) > 0.05
print(f"224 Bragg angle, A minus B = {separation:.4f} deg")

# Composition along the degenerate family, solved from the energy result.
apparent = (target - A_SUB) / DELTA
print(f"apparent composition X = {apparent:.4f} (no unit)")
for relaxation in (0.0, 0.25, 0.5, 0.75, 1.0):
    def mismatch(x):
        a = free_parameter(x)
        return perp_from_energy(a, in_plane_parameter(a, relaxation)) - target
    x_root = brentq(mismatch, 0.05, 0.90, xtol=1e-9)
    assert abs(x_root - apparent / (1 + D * (1 - relaxation))) < 1e-5
    print(f"  R = {relaxation:.2f} requires x = {x_root:.4f} (no unit)")

# Control: equal composition, different relaxation, different peak.
a_control = free_parameter(x_a)
control_perp = perp_from_energy(a_control, a_control)
theta_control = symmetric_peak(atom_block(a_control, control_perp), 4)
theta_film = np.arcsin(4 * WAVELENGTH / (2 * target))
shift = np.degrees(theta_control - theta_film)
assert shift > 0.05
print(f"control x = {x_a:.2f}, R = 1: a_perp = {control_perp:.5f} nm")
print(f"  control 004 angle = {np.degrees(theta_control):.4f} deg")
print(f"  control minus film A, 004 = {shift:.4f} deg")


# Ambiguity with curved a(x) and composition-dependent elastic constants.
BOWING, SLOPE_11, SLOPE_12 = 0.002, -20.0, -4.0


def curved_model(x):
    a = A_SUB + DELTA * x - BOWING * x * (1 - x)
    return a, C11 + SLOPE_11 * x, C12 + SLOPE_12 * x


a1, c11_1, c12_1 = curved_model(x_a)
a2, c11_2, c12_2 = curved_model(x_c)
curved_target = perp_from_energy(a1, A_SUB, c11_1, c12_1)
r_curved = 1 - (curved_target - a2) / (2 * c12_2 / c11_2 * (a2 - A_SUB))
partner = perp_from_energy(a2, in_plane_parameter(a2, r_curved), c11_2, c12_2)
assert 0 < r_curved < 1
assert abs(partner - curved_target) < 1e-8
print(f"curved model: bowing = {BOWING:.4f} nm")
print(f"  slopes of C11, C12 with x = {SLOPE_11:.0f}, {SLOPE_12:.0f} GPa")
print(f"  shared a_perp = {curved_target:.5f} nm")
print(f"  x = {x_a:.2f}, R = 0 matches x = {x_c:.2f}, "
      f"R = {r_curved:.4f} (no unit)")

print("no test failed")
```

It prints:

```
substrate parameter a_s = 0.5500 nm
pure B parameter = 0.5700 nm, Delta = 0.0200 nm
C11, C12, C44 = 120, 48, 60 GPa
elastic ratio D = 0.8000 (no unit)
wavelength = 0.1540 nm
substrate 004 Bragg angle = 34.0558 deg
film A: x = 0.2000, R = 0.0000 (no unit)
  free parameter a = 0.55400 nm
  in-plane a_par = 0.55000 nm
  perpendicular a_perp = 0.55720 nm
  in-plane strain = -0.007220 (no unit)
  perpendicular strain = 0.005776 (no unit)
  002, 004, 006 angles = 16.0444, 33.5568, 56.0111 deg
  224 Q_par = 32.3119 1/nm, Q_perp = 45.1054 1/nm
  224 Bragg angle = 42.8406 deg
  224 plane inclination = 35.6164 deg
  recovered x = 0.2000, R = 0.000 (no unit)
film B: x = 0.3600, R = 1.0000 (no unit)
  free parameter a = 0.55720 nm
  in-plane a_par = 0.55720 nm
  perpendicular a_perp = 0.55720 nm
  in-plane strain = 0.000000 (no unit)
  perpendicular strain = 0.000000 (no unit)
  002, 004, 006 angles = 16.0444, 33.5568, 56.0111 deg
  224 Q_par = 31.8943 1/nm, Q_perp = 45.1054 1/nm
  224 Bragg angle = 42.6092 deg
  224 plane inclination = 35.2644 deg
  recovered x = 0.3600, R = 1.000 (no unit)
film C: x = 0.2500, R = 0.4500 (no unit)
  free parameter a = 0.55500 nm
  in-plane a_par = 0.55225 nm
  perpendicular a_perp = 0.55720 nm
  in-plane strain = -0.004955 (no unit)
  perpendicular strain = 0.003964 (no unit)
  002, 004, 006 angles = 16.0444, 33.5568, 56.0111 deg
  224 Q_par = 32.1802 1/nm, Q_perp = 45.1054 1/nm
  224 Bragg angle = 42.7674 deg
  224 plane inclination = 35.5058 deg
  recovered x = 0.2500, R = 0.450 (no unit)
224 Bragg angle, A minus B = 0.2314 deg
apparent composition X = 0.3600 (no unit)
  R = 0.00 requires x = 0.2000 (no unit)
  R = 0.25 requires x = 0.2250 (no unit)
  R = 0.50 requires x = 0.2571 (no unit)
  R = 0.75 requires x = 0.3000 (no unit)
  R = 1.00 requires x = 0.3600 (no unit)
control x = 0.20, R = 1: a_perp = 0.55400 nm
  control 004 angle = 33.7766 deg
  control minus film A, 004 = 0.2198 deg
curved model: bowing = 0.0020 nm
  slopes of C11, C12 with x = -20, -4 GPa
  shared a_perp = 0.55667 nm
  x = 0.20, R = 0 matches x = 0.25, R = 0.4578 (no unit)
no test failed
```
